\section*{Comments on the critical power-law banded matrix}

\paragraph{Comment 1: what the ensemble is.}
Take a ring of $N$ sites and a Hermitian matrix $H$ whose entries are independent Gaussians of mean zero, apart from $H_{ji}=H_{ij}^*$. With $r=|i-j|$ measured along the ring,
\begin{equation}
\langle |H_{ij}|^2\rangle = J(r)=\frac{1}{1+(r/b)^{2a}} .
\label{var}
\end{equation}
Energies are dimensionless. The symmetry index is $\beta=1$ for real entries and $\beta=2$ for complex ones. The diagonal entries are real and have variance $J(0)=1$; Comment 5 shows where this convention enters. All statements refer to the band centre $E=0$. For a normalised eigenvector $\psi$ define
\begin{equation}
P_q=\sum_i|\psi_i|^{2q},\qquad \langle P_q\rangle\propto N^{-\tau_q},\qquad \tau_q=(q-1)D_q .
\label{def}
\end{equation}
A vector spread evenly has $D_q=1$, and one confined to a fixed number of sites has $D_q=0$.

\paragraph{Comment 2: why $a=1$ is the critical line.}
Let $b\ll1$ and $a>\frac12$. The diagonal entries then set the density of levels per site, $\rho_0=1/\sqrt{2\pi}$ at $E=0$. A coupling $V$ at distance $r\ge1$ has standard deviation $(b/r)^a$, so
\begin{equation}
\langle|V|\rangle=\sqrt{\frac2\pi}\left(\frac br\right)^a,\qquad
\rho_0\langle|V|\rangle=\frac1\pi\left(\frac br\right)^a .
\label{meanV}
\end{equation}
Call two sites resonant if their energies differ by less than $2|V|$. This is an energy interval of width $4|V|$, and there are two sites at each distance. The expected number of resonant partners between $R$ and $2R$ is
\begin{equation}
n(R)=\int_R^{2R}2\,\rho_0\,4\langle|V|\rangle\,dr=\frac{8b^a}{\pi}\int_R^{2R}r^{-a}dr\;\propto\;R^{1-a}.
\label{count}
\end{equation}
The criterion is a premise: a state stays localised if the expected number of resonances beyond $R$ tends to zero as $R$ grows, and it delocalises if that number diverges. For $a>1$ the sum of $n(R)$ over successive doublings converges, which gives localisation. For $\frac12<a<1$ each doubling adds more resonances than the last, which gives delocalisation. At $a=1$ each doubling adds the same number, $8b\ln2/\pi$, and this is the critical line. From here on $a=1$, except in Comment 10.

\paragraph{Comment 3: why two states at a time suffice for $b\ll1$.}
At $a=1$ a state meets $8b/\pi$ resonances per unit of $\ln r$. Successive resonances are therefore separated by about $\pi/(8b)$ units of $\ln r$, which is large. When the scale $r$ is reached, the states $\psi$ and $\varphi$ about to mix are typically much smaller than $r$. Their coupling is
\begin{equation}
V=\sum_{ij}\psi_i\varphi_jH_{ij},\qquad
\langle V^2\rangle\simeq\frac{b^2}{r^2}\sum_i\psi_i^2\sum_j\varphi_j^2=\frac{b^2}{r^2}\qquad(\beta=1).
\label{comp}
\end{equation}
It is Gaussian, and its variance does not depend on how $\psi$ and $\varphi$ were formed at smaller scales. The bare coupling law thus survives at each scale, and $V$ is independent of the earlier values of $P_q$.

\paragraph{Comment 4: the flow of $\langle P_q\rangle$.}
Two states with energy difference $\omega$ and coupling $V$ mix by an angle $\theta$ with $V\cot2\theta=\omega/2$. Their supports are disjoint, so the new states have $P_q$ equal to $P_1\cos^{2q}\theta+P_2\sin^{2q}\theta$ and the same expression with $P_1,P_2$ exchanged. Averaged over the two, $\langle P_q\rangle$ is multiplied by $\cos^{2q}\theta+\sin^{2q}\theta$. Take the level density constant over the range of $\omega$ that matters, which is of order $|V|\ll1$. Since $d\omega=2|V|\,d(\cot2\theta)$ up to orientation,
\begin{equation}
\int d\omega\,\bigl(1-\cos^{2q}\theta-\sin^{2q}\theta\bigr)=2|V|\,T_q,
\qquad
T_q=\int_0^{\pi/2}\frac{2\,d\theta}{\sin^22\theta}\bigl(1-\cos^{2q}\theta-\sin^{2q}\theta\bigr).
\label{Tdef}
\end{equation}
With $2\,dr$ partners between $r$ and $r+dr$,
\begin{equation}
\frac{d\ln\langle P_q\rangle}{d\ln r}=-2r\,\rho_0\,2\langle|V|\rangle\,T_q=-\frac{4b}{\pi}\,T_q .
\label{flow}
\end{equation}
To evaluate $T_q$, set $x=\cos^2\theta$:
\begin{equation}
T_q=\frac14\int_0^1\frac{1-x^q-(1-x)^q}{[x(1-x)]^{3/2}}\,dx .
\label{Tx}
\end{equation}
Replace the power $-3/2$ by $s-1$. For $s>0$ the three terms can be integrated separately, which gives $\frac14[B(s,s)-2B(q+s,s)]$ with Euler's beta function $B$. The combined integral converges down to $s>-\min(1,q)$, so for $q>1/2$ both sides continue analytically to $s=-1/2$. There $B(-\frac12,-\frac12)=\Gamma(-\frac12)^2/\Gamma(-1)=0$, and with $\Gamma(-\frac12)=-2\sqrt\pi$
\begin{equation}
T_q=-\frac12\,\frac{\Gamma(q-\frac12)\Gamma(-\frac12)}{\Gamma(q-1)}=\sqrt\pi\,\frac{\Gamma(q-\frac12)}{\Gamma(q-1)} .
\label{T}
\end{equation}
Integrating the flow up to $r\sim N$ gives $\tau_q=4bT_q/\pi$. Division by $q-1$, with $\Gamma(q)=(q-1)\Gamma(q-1)$, yields
\begin{equation}
D_q=\frac{4b}{\sqrt\pi}\,\frac{\Gamma(q-\frac12)}{\Gamma(q)}\qquad(b\ll1,\ \beta=1,\ q>\tfrac12).
\label{small}
\end{equation}
In particular $D_2=2b$, and the limit $q\to1$ gives $D_1=4b$.

\paragraph{Comment 5: the diagonal variance is part of the result.}
The factor $\rho_0$ in the flow is the density of diagonal entries. If they had variance 2, as in the Gaussian orthogonal ensemble, $\rho_0$ would fall by $\sqrt2$, and $b$ would be replaced by $b/\sqrt2$ in \eqref{small}. The prefactor $4b/\sqrt\pi$ belongs to variance 1.

\paragraph{Comment 6: the compressibility for $b\ll1$.}
Let $n=N\rho_0W$ be the mean number of levels in a window of width $W$. The compressibility is $\chi=d\,\mathrm{var}(n)/dn$, with $N\to\infty$ taken before $n\to\infty$. Let $C(\Omega)$ be the density of other levels at separation $\Omega$ from a given one, minus its uncorrelated value. Counting pairs inside the window,
\begin{equation}
\mathrm{var}(n)=n+N\rho_0\int_{-W}^{W}(W-|\Omega|)\,C(\Omega)\,d\Omega
\quad\Longrightarrow\quad
\chi=1+\int_{-W}^{W}C(\Omega)\,d\Omega .
\label{chi}
\end{equation}
To first order in $b$, $C$ is a sum over pairs. A coupling $V$ moves a pair from separation $|\omega|$ to $|\Omega|=\sqrt{\omega^2+4|V|^2}$. The pairs that end with $|\Omega|<W$ are those that began with $|\omega|<\sqrt{W^2-4|V|^2}$, and there are none if $2|V|>W$. Write $V=b\,g/r$ with $g$ a unit Gaussian and substitute $r=(2b|g|/W)\,x$:
\begin{equation}
\int_{-W}^{W}C\,d\Omega=8\rho_0b\,\langle|g|\rangle\left[-1+\int_1^\infty\!\left(\sqrt{1-x^{-2}}-1\right)dx\right].
\label{hole}
\end{equation}
The term $-1$ comes from $x<1$, where no pair is left in the window. The limits $0$ and $\infty$ for $r$ are allowed when $b/N\ll W\ll b$, which the order of limits guarantees. With $u=1/x$ the remaining integral is
\begin{equation}
-\int_0^1\frac{du}{1+\sqrt{1-u^2}}=1-\frac\pi2 ,
\label{uint}
\end{equation}
so the bracket equals $-\pi/2$. Since $\rho_0\langle|g|\rangle=1/\pi$,
\begin{equation}
\chi=1-4b\qquad(b\ll1,\ \beta=1).
\label{chires}
\end{equation}
To this order $\chi=1-D_1$. Each single pair merely pushes levels outward, and its deficit vanishes for $W\gg|V|$. The deficit in $\chi$ survives because at any $W$ there are distances at which $|V|$ is comparable with $W$.

\paragraph{Comment 7: the resolvent for $b\gg1$.}
Now many sites couple with similar strength, and perturbation theory starts from an even spread. Let $G=(i\eta-H)^{-1}$, and let $G^{(i)}$ be the resolvent with site $i$ removed. The Schur complement formula reads
\begin{equation}
G_{ii}^{-1}=i\eta-H_{ii}-\sum_{jk}H_{ij}G^{(i)}_{jk}H_{ki}.
\label{schur}
\end{equation}
Replace the double sum by its mean and write $S=\sum_jJ_{ij}\simeq\pi b$. This gives $G_{ii}\simeq-iy$ with $1/y=\eta+Sy$. The mean density per site is $\rho=y/\pi$, and $y^2\to1/S$ as $\eta\to0$. The fluctuating part of the sum is
\begin{equation}
Z_i=\sum_{jk}H_{ij}G^{(i)}_{jk}H_{ki}-\sum_jJ_{ij}G^{(i)}_{jj} .
\label{Z}
\end{equation}
Expanding to first order in $Z_i$, the local density $\rho_i=-\mathrm{Im}\,G_{ii}/\pi$ obeys
\begin{equation}
\frac{\rho_i}{\rho}=1+y\,\mathrm{Im}\,Z_i .
\label{ldos}
\end{equation}
The real number $H_{ii}$ drops out, so the convention of Comment 5 has no effect here. The term $\sum_jJ_{ij}(G_{jj}+iy)$ has been left out. It averages over a band of about $b$ sites, and the fluctuation-averaging theorem of Erd\H{o}s, Knowles and Yau makes it higher order when the off-diagonal elements of $G$ are uniformly small compared with $y$. That smallness is a premise, and it requires $\ln(N/b)\ll b$.

\paragraph{Comment 8: where the logarithm comes from.}
Row $i$ is independent of $G^{(i)}$. Wick's theorem gives $\langle|Z_i|^2\rangle=(2/\beta)\sum_{jk}J_{ij}J_{ik}\langle|G_{jk}|^2\rangle$, because real entries allow two pairings and complex ones allow one. To find $\langle|G_{jk}|^2\rangle$, use $G_{jk}=G_{jj}\sum_lH_{jl}G^{(j)}_{lk}$ for $j\ne k$ and average over row $j$. To leading order the matrix $T_{jk}=\langle|G_{jk}|^2\rangle$ satisfies $T=y^2(1+JT)$. In Fourier space, with wavenumber $k$,
\begin{equation}
T_k=\frac{1}{y^{-2}-J_k},\qquad J_k\simeq\pi b\,e^{-b|k|}.
\label{ladder}
\end{equation}
At $k=0$ this is $y/\eta$, as the identity $\sum_k|G_{jk}|^2=-\mathrm{Im}\,G_{jj}/\eta$ demands. For $|k|\ll1/b$ and $\eta\to0$ the denominator is $\pi b^2|k|$. The same steps for $\langle G_{jk}G_{kj}\rangle$ replace $y^2$ by $-y^2$ and give $U_k=-1/(y^{-2}+J_k)$, which has no small denominator. Since $(\mathrm{Im}Z)^2=\frac12(|Z|^2-\mathrm{Re}\,Z^2)$,
\begin{equation}
\mathrm{var}\!\left(\frac{\rho_i}{\rho}\right)=\frac{y^2}{\beta N}\sum_kJ_k^2\,(T_k-U_k).
\label{varrho}
\end{equation}
Keep the number of levels within the smearing fixed, $N\rho\eta=c$ with $1\ll c\ll b$. The term $T_{k=0}$ then gives $1/(\pi\beta c)$, independent of $N$, and $U_k$ gives no logarithm. For $k\neq0$ the smallest value of $\pi b^2|k|$ is $2\pi^2b^2/N$. It exceeds the smearing term $\eta/y\simeq\pi^2bc/N$ by the factor $2b/c\gg1$, so the system size provides the cutoff:
\begin{equation}
\frac{1}{\beta\pi b}\,2\int_{2\pi/N}^{1/b}\frac{dk}{2\pi}\,\frac{(\pi b)^2}{\pi b^2k}
=\frac{1}{\pi\beta b}\ln N+\text{terms without }N .
\label{log}
\end{equation}

\paragraph{Comment 9: from a variance to all fixed $q>0$.}
For small fluctuations about the mean,
\begin{equation}
\frac{\langle\rho_i^q\rangle}{\langle\rho_i\rangle^q}=1+\frac{q(q-1)}2\,\mathrm{var}\!\left(\frac{\rho_i}{\rho}\right)+\dots
\label{moment}
\end{equation}
The moments of a quadratic form in Gaussian variables are bounded by powers of its variance, by hypercontractivity. Taking the conditional variance of $Z_i$ at its mean, the omitted terms are of higher order in the variance. Two scaling premises finish the argument. At criticality the moments are powers of $N$, and at fixed $c$ the density $\rho_i$, a sum over about $c$ neighbouring levels, has the same exponents as $N|\psi_i|^2$. Hence $N^{q-1}\langle P_q\rangle\propto N^{\gamma_q}$. Expanding this power to first order in $1/b$ and comparing with the logarithm gives $\gamma_q=q(q-1)/(2\pi\beta b)$. Then $\tau_q=q-1-\gamma_q$, and
\begin{equation}
D_q=1-\frac{q}{2\pi\beta b}\qquad(b\gg1,\ q>0\text{ fixed}).
\label{large}
\end{equation}

\paragraph{Comment 10: the critical line seen from large $b$.}
For $\frac12<a<\frac32$ the substitution $s=|k|r$ shows that $\sum_rJ(r)(1-\cos kr)\propto|k|^{2a-1}$ at small $k$. With $\eta$ neglected in the terms $k\neq0$, the mode sum in \eqref{varrho} contains $\int dk\,k^{1-2a}$ with lower limit $2\pi/N$. It stays finite for $a<1$, grows as $N^{2a-2}$ for $a>1$, and is logarithmic at $a=1$. The borderline is the one found by counting resonances.

\paragraph{Comment 11: dipoles in three dimensions.}
Consider a model of two-level defects in amorphous SiO$_2$, placed at random with density $n_d$. One defect is excited, and the dipole interaction passes the excitation on. Excitation energies are Gaussian with standard deviation $w$, and the state sits at their centre. With transition dipoles of magnitude $p$ and random directions $\hat u,\hat v$, the coupling is $p^2[\hat u\cdot\hat v-3(\hat u\cdot\hat r)(\hat v\cdot\hat r)]/(4\pi\varepsilon_0\varepsilon_rr^3)$. The mean square of the bracket is $2/3$. Replace the couplings by independent real Gaussians of standard deviation $\kappa/r^3$ with the same variance:
\begin{equation}
\kappa=\sqrt{\frac23}\,\frac{p^2}{4\pi\varepsilon_0\varepsilon_r}.
\label{kappa}
\end{equation}
A shell holds $4\pi r^2n_d\,dr$ partners, so the growth of the shell cancels the decay of the coupling, as at $a=1$ on the ring. Comment 4 carries over with
\begin{equation}
\frac{d\ln\langle P_q\rangle}{d\ln r}=-4\pi r^3n_d\,\frac{1}{\sqrt{2\pi}\,w}\,2\sqrt{\frac2\pi}\,\frac{\kappa}{r^3}\,T_q=-\frac{8n_d\kappa}{w}\,T_q .
\label{flow3}
\end{equation}
The number of sites grows as $N\propto r^3$, so $d\ln N=3\,d\ln r$. Comparison with \eqref{flow} defines an effective bandwidth
\begin{equation}
b_*=\frac{2\pi}{3}\,\frac{n_d\kappa}{w}.
\label{bstar}
\end{equation}
In \eqref{hole} the variable $r^3$ takes the place of $r$, and the same $b_*$ appears in $\chi=1-4b_*$. In terms of length, $\langle P_2\rangle\propto L^{-3D_2}$ with $D_2=2b_*$.

\paragraph{Comment 12: numbers for the model.}
All parameters are assumed: $n_d=$ 0.01 nm$^{-3}$, $w=$ 0.2 meV, $\varepsilon_r=$ 4, and $p=e\ell$ with $\ell=$ 0.02 nm. Equation \eqref{kappa} gives $\kappa=$ 0.118 meV\,nm$^3$, and \eqref{bstar} gives $b_*=$ 0.0123, so the formulas for $b\ll1$ apply. They yield
\begin{equation}
D_2=0.0246,\qquad 3D_2=0.0739,\qquad \chi=0.951 .
\label{numbers}
\end{equation}
Raise the upper length scale from 10 nm to 1000 nm. At the lower scale $\kappa/r^3$ is below a thousandth of $w$, as the constant level density requires. The mean inverse participation ratio $\langle P_2\rangle$ is multiplied by
\begin{equation}
\left(\frac{r_2}{r_1}\right)^{-3D_2}=0.712 .
\label{ratio}
\end{equation}
In this model the excitation remains concentrated on few defects over that range, while its participation ratio keeps growing as a small power of the length.